# How does the ray-optics outcoupling limit scale with refractive index and dipole orientation?

**Question.** I am modelling an LED whose emitter is a planar CsPbBr$_3$ film on a perfect mirror, with air above. I take the index of the film as $n=$ 2.2. For isotropic dipoles I can estimate the escaping fraction as $1/(2n^2)$. What replaces this when the dipoles lie in the plane or stand upright? At which index or degree of alignment does the behaviour change, and what ceiling on the external quantum efficiency follows?

---

**Answer.** Let $s=1/n^2$ and $c=\sqrt{1-s}$, and let $S$ be the orientational order parameter of the emitting dipoles. Then

$$\eta_{\rm out}=1-c-\frac{S}{2}\,c\,(1-c^2).$$

At large $n$ this becomes $3/(4n^2)$ for horizontal dipoles, $1/(2n^2)$ for isotropic ones and $3/(8n^4)$ for vertical ones. For your index the three values are 15.5 %, 10.9 % and 1.73 %.

## What the answer can depend on

Write the external quantum efficiency, photons out per electron injected, as

$$\mathrm{EQE}=\gamma\,\chi\,Q\,\eta_{\rm out}.$$

Here $\gamma$ is the number of electron–hole pairs recombining in the emitter per injected electron, with $\gamma\le 1$. The factor $\chi$ is the fraction of these pairs that form states allowed to emit, $Q$ is the fraction of such states that decay by emitting a photon, and $\eta_{\rm out}$ is the fraction of emitted photons that reach the air. I take $Q$ as independent of orientation.

The lengths in the problem are the film thickness $d$, the emitter depth $z$, the wavelength $\lambda$, the lateral size $L$ and the absorption length $1/\alpha$. Since $\eta_{\rm out}$ is a pure number, it can depend on them through ratios such as $d/\lambda$, $z/\lambda$, $\alpha d$ and $\alpha L$. The premises of the ray limit remove these ratios:

- Intensities are added without interference, and each dipole radiates as in a uniform medium. This removes $d/\lambda$ and $z/\lambda$.
- $\alpha d\to 0$, so a ray that can escape does so before it is absorbed.
- $\alpha L\to\infty$, so a trapped ray is absorbed before it reaches an edge. Absorbed photons are not re-emitted.
- The surfaces are flat, and the mirror is specular and lossless.

What remains is $n$ and the orientation of the dipoles. The strength of the dipoles cancels because $\eta_{\rm out}$ is a fraction.

Fresnel reflection drops out as well. A ray inside the escape cone meets the top surface at the same angle on every round trip. If its transmission is $T>0$, its total escape probability is $\sum_k T(1-T)^k=1$. So $\eta_{\rm out}$ is the share of the emission that lies inside the cone, counting upward and downward rays.

## Closed form

Let $\Theta$ be the angle between a dipole and the film normal, and $\theta$ the angle between a ray and the normal. A dipole radiates in proportion to one minus the squared cosine of the angle between dipole and ray. Averaged over azimuth, that squared cosine is

$$\cos^2\Theta\cos^2\theta+\tfrac12\sin^2\Theta\sin^2\theta .$$

The azimuthal average is sufficient because the escape cone is circular. The orientation therefore enters through one number,

$$a=\langle\cos^2\Theta\rangle=\frac{2S+1}{3},$$

with $S=-\tfrac12$ for horizontal, $S=0$ for isotropic and $S=1$ for vertical dipoles.

Put $u=|\cos\theta|$, which folds the downward hemisphere onto the upward one. The normalised distribution of emitted power over $0\le u\le1$ is

$$f(u)=\tfrac32\left[1-au^2-\tfrac12(1-a)(1-u^2)\right]=1-S\,P_2(u),\qquad P_2(u)=\tfrac12(3u^2-1).$$

Snell's law lets a ray out when $n\sin\theta<1$, that is, when $u>c$. Integrating $f$ from $c$ to 1 gives the formula at the top. Its two pure cases are

$$\eta_h=1-\tfrac34c-\tfrac14c^3,\qquad \eta_v=1-\tfrac32c+\tfrac12c^3,$$

and every other distribution is the weighted mean

$$\eta_{\rm out}=(1-a)\,\eta_h+a\,\eta_v .$$

For $a=\tfrac13$ this is $1-\sqrt{1-1/n^2}$. The same value holds for any set of dipoles with $S=0$, even if they all share one tilt with $\cos^2\Theta=\tfrac13$.

## Large index

Expanding in $s=1/n^2$ gives

$$\eta_{\rm out}=\frac{3(1-a)}{4}\,s+\frac{3a}{8}\,s^2+\frac{1+3a}{32}\,s^3+\dots$$

The first term comes from horizontal dipoles. They radiate along the normal, so their share grows with the solid angle of the cone, which scales as $s$. A vertical dipole emits nothing along the normal, and its intensity near the normal grows as $\theta^2$. This supplies a second factor of $s$.

The pure cases with their leading corrections are

$$\eta_h=\frac{3}{4n^2}\left(1+\frac{1}{24n^4}+\dots\right),$$

$$\eta_{\rm iso}=\frac{1}{2n^2}\left(1+\frac{1}{4n^2}+\dots\right),$$

$$\eta_v=\frac{3}{8n^4}\left(1+\frac{1}{3n^2}+\dots\right).$$

The horizontal case has no term in $s^2$: the widening of the cone beyond $s/2$ is cancelled by the fall of the emission away from the normal. Here is how the expansions perform at $n=$ 2.2:

| Dipoles | $S$ | Closed form (%) | Leading term (%) | With next term (%) |
|---|---|---|---|---|
| horizontal | $-1/2$ | 15.5 | 15.5 | 15.5 |
| isotropic | 0 | 10.9 | 10.3 | 10.9 |
| vertical | 1 | 1.73 | 1.60 | 1.71 |

## Index close to one

When the film nearly matches the air, $c$ is small. With $t=\sqrt{2(n-1)}$,

$$\eta_{\rm out}=1-\left(1+\frac S2\right)t+\left(\frac38+\frac{11S}{16}\right)t^3+\dots$$

The escaping fraction approaches 1 with a square-root law. The trapped fraction is $\tfrac34t$ for horizontal dipoles, $t$ for isotropic ones and $\tfrac32t$ for vertical ones, to leading order. Orientation still changes the small trapped part by a factor of 2 between the extremes, while its effect on the escaping part vanishes.

## Crossovers in the index

**Power law.** For isotropic dipoles the local exponent is

$$\frac{d\ln\eta_{\rm iso}}{d\ln n}=-\left(1+\frac1c\right).$$

It tends to $-2$ at large $n$ and diverges as $n\to1$. Taking exponent $-3$ as the border gives $c=\tfrac12$ and $n=2/\sqrt3=$ 1.15. At your index the exponent is −2.12, so the film lies on the large-index side.

**Gap between orientations.** Subtracting the pure cases gives

$$\eta_h-\eta_v=\tfrac34\,s\sqrt{1-s}.$$

This is positive for every finite $n>1$, so horizontal dipoles win throughout that range. The gap vanishes at both ends and peaks at $s=\tfrac23$, or $n=\sqrt{3/2}=$ 1.22, where it equals $1/(2\sqrt3)$, or 28.9 %. At your index it is 13.8 %.

**Relative gain.** Dividing by the isotropic value gives

$$\frac{\eta_{\rm out}}{\eta_{\rm iso}}=1-\frac S2\,c(1+c).$$

The sensitivity to $S$, which is $c(1+c)/2$, rises from 0 at $n=1$ to 1 at large $n$. It reaches one half when $c^2+c=1$, at $n=\sqrt{(1+\sqrt5)/2}=$ 1.27. At your index it is 0.842. Full horizontal alignment therefore gains a factor of 1.42, compared with $\tfrac32$ in the limit $n\to\infty$.

## Crossovers in the alignment

At fixed $n$ the dependence on $a$ is a straight line, so small and large $a$ share one slope:

$$\eta_{\rm out}=\eta_h-\tfrac34\,s\,c\,a .$$

What changes is which dipoles supply the light. The horizontal and vertical contributions are equal when $(1-a)\eta_h=a\eta_v$, hence at

$$a_\times=\frac{\eta_h}{\eta_h+\eta_v}\simeq\frac{1}{1+1/(2n^2)} .$$

The closed form gives $a_\times=$ 0.900 for your film, and the leading estimate gives 0.906. Below this value most of the escaping light comes from the horizontal components.

Read at fixed $a$, the same balance yields a crossover index. Equating the first two terms of the large-index series gives

$$n_\times=\sqrt{\frac{a}{2(1-a)}} .$$

If $a$ is close to 1, then $n_\times$ is large and two power laws appear. For $1\ll n\ll n_\times$ the efficiency falls as $n^{-4}$, and for $n\gg n_\times$ it falls as $n^{-2}$, because the small horizontal remainder takes over. For an assumed, nearly upright ensemble with $a=$ 0.98, $n_\times=$ 4.95. For isotropic dipoles the formula gives $n_\times=\tfrac12$, below the physical range $n>1$ of this problem, so they show no $n^{-4}$ window.

## How perfect must the mirror be?

Let the mirror lose a fraction $\ell$ of the light at each reflection. To keep the algebra short, assume one transmission $T$ for all rays in the cone. Half of them start upward and half downward. Summing the round trips multiplies $\eta_{\rm out}$ by

$$M=\frac{2-\ell}{2}\,\frac{T}{1-(1-\ell)(1-T)} .$$

The limits are

$$M=1-\ell\left(\frac1T-\frac12\right)+\dots\quad(\ell\to0),\qquad M\to\frac T2\quad(\ell\to1).$$

The factor falls to one half at $\ell=T$, which marks the crossover. In this model $M$ does not depend on $S$, so mirror loss leaves the relative gain from alignment unchanged.

For a number, assume that $T$ equals the normal-incidence Fresnel value $4n/(n+1)^2=$ 0.859. With an assumed loss $\ell=$ 0.05, the factor is $M=$ 0.967, and the linear form gives 0.967.

## From outcoupling to EQE

I return to the lossless mirror. The efficiency is linear in each of $\gamma$, $\chi$ and $Q$. If each is close to 1, their deficits add to first order:

$$\gamma\chi Q\simeq1-(1-\gamma)-(1-\chi)-(1-Q).$$

If one of them is small, EQE vanishes in proportion to it, whatever the alignment. Since none of the three exceeds 1, the ceiling on EQE is $\eta_{\rm out}$ itself.

Take a model device with assumed values $\gamma=$ 0.9, $\chi=$ 0.95 and $Q=$ 0.8, so that $\gamma\chi Q=$ 0.684. With the index of your film:

| Dipoles | Ceiling on EQE (%) | EQE of the model device (%) |
|---|---|---|
| isotropic | 10.9 | 7.47 |
| partly horizontal, assumed $a=$ 0.2 | 12.8 | 8.73 |
| horizontal | 15.5 | 10.6 |

Should you improve the alignment or the internal efficiency? Starting from isotropic dipoles, full alignment gains $\eta_h/\eta_{\rm iso}$, while perfect internal conversion gains $1/(\gamma\chi Q)$. The two are equal at

$$\gamma\chi Q=\frac{\eta_{\rm iso}}{\eta_h}\;\to\;\frac23\quad(n\to\infty).$$

At your index the border is 0.704. The model device lies below it, so perfect internal conversion would gain more than full alignment.

You can also trade alignment against index. An isotropic film matches the horizontal value of your film if its index is

$$n'=\frac{1}{\sqrt{\eta_h(2-\eta_h)}},$$

which is 1.87. At large $n$ this becomes $n'\simeq\sqrt{2/3}\,n$.

So for a planar film of your index under these premises, replace $1/(2n^2)$ by $3(1-a)/(4n^2)+3a/(8n^4)$. The ceiling on EQE then runs from 1.73 % for upright dipoles to 15.5 % for dipoles in the plane.